Exponential Reverse-Recovery Tail of the Lauritzen-Ma Lumped-Charge Diode

**Two ways to lose charge**

A conducting PiN diode holds mobile charge in its lightly doped middle region. Call this charge q_M. Suppose first that carriers never recombine, and that from time zero the circuit keeps the diode reverse biased, so that the injecting edge of the region is empty. Charge can then leave only through the terminals. If the outflow is proportional to the charge present, with a transit time T_M, then

dq_M/dt = −q_M/T_M.

The charge and the reverse current both decay as exp(−t/T_M).

Now suppose instead that the terminals are open. No current flows, and the charge disappears by recombination with lifetime τ:

dq_M/dt = −q_M/τ.

When both routes are open, they drain the same charge in parallel. In a short time dt the fraction lost is dt/τ + dt/T_M, so the rates add, not the times. What remains is to obtain this from the diode equations, to find the amplitude of the tail, and to see when the circuit really holds the edge empty.

**The equations and their meaning**

Forward current i and forward voltage v are positive. The Lauritzen-Ma equations are

i = (q_E − q_M)/T_M (1)

dq_M/dt = i − q_M/τ (2)

q_E = I_S τ [exp(v/(nV_T)) − 1]. (3)

Here V_T = k_B T/q is the thermal voltage, q the elementary charge, I_S the saturation current and n = 2 for high-level injection. The variable q_E is not a second store of charge. It is the charge the region would hold if its whole volume had the carrier density of the injecting edge. Equation (1) is diffusion between edge and interior; equation (2) is charge conservation. The parameters τ, T_M and I_S are taken as constant.

The transit time can be estimated from geometry. Let the region have width W and area A, with electron and hole densities both equal to p. At the p-side edge, x = 0, the electron current vanishes:

qμ_n pE + qD_n dp/dx = 0.

By the Einstein relation D = μV_T, the field is E = −V_T(dp/dx)/p. The hole drift current density qμ_p pE is therefore −qD_p dp/dx, equal to the hole diffusion current density, and

i = −2qAD_p dp/dx at x = 0.

Replace the gradient by a difference between the edge density p_E and the mean density p_M, taken to apply at distance W/2:

i = 2qAD_p (p_E − p_M)/(W/2) = 4qAD_p (p_E − p_M)/W.

Since q_E − q_M = qAW(p_E − p_M), comparison with (1) gives

T_M = W²/(4D_p). (4)

This one-lump estimate is meant for a diode with slow holes, in which the density gradient is much steeper at the p-side edge than at the n-side edge. With p_E = n_i exp(v/(2V_T)) and charge counted above the intrinsic density n_i, it also gives I_Sτ = qAWn_i. The tail law below needs (1) to (3), but not (4).

**First derivation: follow the stored charge**

Before time zero the diode carries a steady current I_F. Setting dq_M/dt = 0 in (2), and then using (1), gives

q_M = I_F τ, q_E = I_F(τ + T_M).

From t = 0 the circuit imposes a falling current i = I_F − at, with a > 0. Equation (2) is then linear with a known source. Try a particular solution q_M = B + Ct. Substitution gives

C + (B + Ct)/τ = I_F − at.

The terms in t give C = −aτ; the constants give B = τI_F + aτ². Adding K exp(−t/τ) and requiring q_M(0) = τI_F gives K = −aτ². Hence

q_M(t) = τ(I_F − at) + aτ²(1 − e^{−t/τ}). (5)

The current crosses zero at t = I_F/a, but (5) shows that charge remains. At that instant q_E = q_M > 0, so by (3) the junction is still forward biased. Forward bias ends at the time T1 when q_E = q_M + T_M i reaches zero.

Define the recovery time by

1/τ_rr = 1/τ + 1/T_M, so that τ_rr = τT_M/(τ + T_M). (6)

It follows that τ²/(τ + T_M) = τ − τ_rr. Adding T_M i to (5) and taking out the factor τ + T_M gives

q_E(t) = (τ + T_M)[I_F − at + a(τ − τ_rr)(1 − e^{−t/τ})]. (7)

The derivative of the bracket is −a[1 − (1 − τ_rr/τ)e^{−t/τ}]. This is negative because 0 < τ_rr < τ. The bracket starts at I_F, falls steadily and eventually becomes negative, so there is one T1. The bracket is still positive at t = I_F/a, so T1 lies after the current reversal. Writing I_RM for the magnitude of the reverse current at T1, we have

I_RM = aT1 − I_F = a(τ − τ_rr)(1 − e^{−T1/τ}). (8)

Equation (1) with q_E = 0 also gives I_RM = q_M(T1)/T_M.

After T1 let the circuit hold v negative by many nV_T. Then (3) gives q_E = −I_Sτ. Eliminating i from (1) and (2) yields

dq_M/dt = −q_M/T_M − q_M/τ − I_Sτ/T_M
= −q_M/τ_rr − I_Sτ/T_M. (9)

If leakage is dropped, the solution is q_M(T1)exp[−(t − T1)/τ_rr]. Since i = −q_M/T_M,

i(t) = −I_RM exp[−(t − T1)/τ_rr], t ≥ T1. (10)

This is the tail. To restore leakage, set dq_M/dt = 0 in (9), which gives q_M = −I_Sττ_rr/T_M. The final current is then

i∞ = (−I_Sτ + I_Sττ_rr/T_M)/T_M = −I_Sτ/(τ + T_M),

where 1 − τ_rr/T_M = τ_rr/τ and (6) have been used.

The tail also has a charge budget. Integrating |i| from (10) gives an extracted charge I_RMτ_rr. The charge present at T1 was I_RMT_M, so the extracted fraction is τ_rr/T_M = τ/(τ + T_M). The recombined fraction is τ_rr/τ = T_M/(τ + T_M), and the two sum to one. Tail charge alone therefore understates the charge stored at T1.

**Second derivation: follow the terminals**

The second route removes the stored charge and treats the edge variable q_E as an input with a history. From (1), q_M = q_E − T_M i. Put this into (2):

dq_E/dt − T_M di/dt = i − q_E/τ + T_M i/τ.

Collect the current on one side and divide by T_M:

di/dt + (1/T_M + 1/τ)i = (1/T_M)(dq_E/dt + q_E/τ). (11)

The sum of rates is now the coefficient of the current, before any switching has been specified. Multiply by e^{t/τ_rr}, so that the left side becomes the derivative of i e^{t/τ_rr}, and integrate from the distant past, when the diode was in steady conduction. The lower limit vanishes because i and q_E are bounded there while the exponential tends to zero:

i(t)e^{t/τ_rr} = (1/T_M) ∫ from −∞ to t of e^{u/τ_rr}[dq_E/du + q_E(u)/τ] du.

Integrate the derivative term by parts. It gives e^{t/τ_rr}q_E(t) minus 1/τ_rr times the integral of e^{u/τ_rr}q_E. The coefficient of the remaining integral is 1/τ − 1/τ_rr = −1/T_M, so

i(t) = q_E(t)/T_M − (1/T_M²) ∫ from −∞ to t of e^{−(t−u)/τ_rr} q_E(u) du. (12)

The first term is the flow that the present edge density drives inward. The second is the return flow of charge injected earlier, weighted by its survival against both losses.

After T1 the input q_E is zero apart from leakage. The first term vanishes and the integral stops at T1. The factor e^{−(t−T1)/τ_rr} then comes out of the integral, which gives (10) with

I_RM = (1/T_M²) ∫ from −∞ to T1 of e^{−(T1−u)/τ_rr} q_E(u) du. (13)

The amplitude must agree with (8). Write G = e^{−T1/τ_rr} and H = e^{−T1/τ}. The steady past, u < 0, contributes I_F(τ + T_M)τ_rr G = I_FτT_M G to the integral. For the ramp, insert (7) in two parts. Integration by parts of the linear part gives

(τ + T_M){τ_rr[(I_F − aT1) − I_F G] + aτ_rr²(1 − G)}
= τT_M[−I_RM − I_F G + aτ_rr(1 − G)].

The remaining part of q_E is aτ²(1 − e^{−u/τ}). Because 1/τ_rr − 1/τ = 1/T_M, it contributes

aτ²[τ_rr(1 − G) − T_M(H − G)].

On adding the three contributions, the terms in I_F G cancel. The terms in τ_rr(1 − G) have the coefficient aτ(T_M + τ), and τ(T_M + τ)τ_rr = τ²T_M. The sum is

−τT_M I_RM + aτ²T_M(1 − G) − aτ²T_M(H − G)
= T_M[−τI_RM + aτ²(1 − H)].

By (5) the last bracket is q_M(T1). Equation (13) therefore gives I_RM = q_M(T1)/T_M, as before.

**What each derivation assumes**

The first derivation needs q_M at T1 and constant parameters afterwards. The earlier history may have been anything. The second needs constant parameters throughout the time that the integral remembers, but it needs no separate knowledge of the internal charge.

The second also relies on superposition. Suppose the loss contains an extra term βq_M², as for recombination between electrons and holes of equal density. Superposition then fails, but the first method still works. With s = t − T1, q_0 = q_M(T1) and y = 1/q_M, the charge equation becomes dy/ds = y/τ_rr + β, and

q_M = q_0 e^{−s/τ_rr}/[1 + βτ_rr q_0(1 − e^{−s/τ_rr})].

The early tail is then steeper than exponential decay at τ_rr, and the late tail returns to the rate 1/τ_rr.

Both derivations assume that q_E is held near zero. Equation (11) shows what happens otherwise. With open terminals i = 0, its right side must vanish, and q_E decays at the rate 1/τ. The transit rate belongs to a diode whose edge is held empty, not to the diode under every circuit.

An inductor L in series with a reverse source V_R provides the required condition. The loop equation is L di/dt = −V_R − v. During the ramp v is nearly constant at V_F, so a = (V_R + V_F)/L. In the tail di/dt = (I_RM/τ_rr)e^{−(t−T1)/τ_rr}, and

v = −V_R − (L I_RM/τ_rr)e^{−(t−T1)/τ_rr}. (14)

Both terms are negative, so the reverse bias assumed for the tail is maintained as long as junction capacitance can be neglected. The largest reverse voltage exceeds V_R because the inductor opposes the return of the current to zero.

**Limits**

The limits in this section are those of the lumped equations. If T_M ≪ τ, then τ_rr ≈ T_M and nearly all the charge left at T1 is extracted. If τ ≪ T_M, then τ_rr ≈ τ and most of it recombines.

The ramp has two limits as well. For a slow ramp, I_F/a ≫ τ, the exponential in (8) is negligible and I_RM ≈ a(τ − τ_rr). For a fast ramp, let T1 be much shorter than both τ and T_M, and use 1 − e^{−T1/τ} ≈ T1/τ. (The next term of the expansion lowers aT1 by a fraction of about T1/(2T_M), so T1 ≪ τ alone is not enough.) Equation (8) becomes aT1 − I_F ≈ aT1(1 − τ_rr/τ), so aT1 ≈ I_Fτ/τ_rr and

I_RM ≈ I_F(τ/τ_rr − 1) = I_Fτ/T_M.

In this limit the stored charge of the lumped model has had no time to change before the edge empties. The resulting ceiling on I_RM belongs to one lump and disappears when diffusion is kept, as explained below.

**A silicon carbide example**

Take rough values for a 4H-SiC PiN diode of about the 3.3 kV class: W = 30 μm, A = 0.1 cm², doping 3×10¹⁵ cm⁻³ and τ = 1 μs at 300 K. The electron and hole mobilities are 950 and 120 cm²/Vs, which give D_p = 3.102 cm²/s. Equation (4) gives

T_M = (30×10⁻⁴ cm)²/(4 × 3.102 cm²/s) = 0.725 μs.

The rates are 1.000 and 1.379 per μs. Their sum is 2.379 per μs, so τ_rr = 0.420 μs, or 420 ns.

Let I_F = 5 A and a = 20 A/μs. The current crosses zero at 5/20 = 0.25 μs. Solving (8) gives T1 = 0.466 μs and I_RM = 20 × 0.4658 − 5 = 4.32 A. The charge at T1 is 4.317 × 0.7253 = 3.13 μC, compared with 5 μC in forward conduction. In the one-lump model, 58% of this remainder is extracted and 42% recombines.

With V_R = 50 V and V_F = 2.99 V, the chosen ramp requires L = 2.65 μH. For the one-lump tail, the peak reverse voltage from (14) is

50 + 2.649 × 4.317/0.4204 = 77.2 V.

Equations (1) to (3) were also solved step by step with this circuit, without using the tail formula. Just after the current reversed, the junction voltage was still 2.95 V. The peak current was 4.31 A and the fitted tail time 0.4205 μs. Over five recovery times, the current departed from an exponential starting at the computed peak by at most 0.15% of that exponential. For three other pairs of τ and T_M, the fitted times agreed with (6) to within 0.5%. With nearly open terminals the decay time was 1.0005 μs, which agrees with the lifetime of 1 μs to within 0.1%. These small departures come from the finite time step, not from the tail law: a first-order implicit step h lengthens a decay time by about h/2, and the steps were 0.25 ns in the main run and 1 ns in the others.

The leakage that (3) gives in the example is far too small to see, since I_S is about 7×10⁻²⁵ A. Leakage through defects and surfaces, which can dominate in a real diode, is not in the model. With I_S raised artificially to 0.5 A, the computed final current was −0.290 A, in agreement with −I_Sτ/(τ + T_M).

**Where one lump is too few**

These checks confirm the solution of the lumped equations. They do not show that one lump describes diffusion well. For that, keep the density p(x,t). With electron and hole densities equal, the total current density is

J = q(μ_n + μ_p)pE + q(D_n − D_p)dp/dx.

Using this to eliminate the field from the hole current gives

J_p = D_p J/(D_n + D_p) − qD_a dp/dx, D_a = 2D_nD_p/(D_n + D_p).

Since J does not vary with x, conservation of holes gives

∂p/∂t = D_a ∂²p/∂x² − p/τ.

During the tail p(0,t) = 0. At the n-side edge the hole current vanishes, and the argument used at the other edge gives J = 2qD_n dp/dx. Equality of the currents at the two ends requires

−D_p p′(0) = D_n p′(W).

For a mode p = sin(kx)e^{−λt} this means

cos(kW) = −D_p/D_n, λ = 1/τ + D_a k². (15)

Lifetime and transport rates still add within each mode, but there are now many transport rates. The smallest root is kW = 1.6975. With D_a = 5.509 cm²/s it gives a late decay time of 0.362 μs, and a numerical solution of the diffusion equation gave the same value. The next root is 2π − 1.6975 = 4.586. Its rate is about 13.9 per μs, or a time near 0.07 μs, so the start of the tail can be much steeper than its end.

With the same W, mobilities, τ, I_F and ramp, the distributed solution clears its p-side edge at 0.590 μs, not 0.466 μs. Its peak current is correspondingly higher, 20 × 0.5905 − 5 = 6.81 A, which is 58% above the lumped value. It falls to 1/e of that peak in 0.148 μs, about a third of the lumped 0.420 μs. The lumped model thus gives the late time to within about 16% of the distributed value, but it misses the peak and the early shape. It also misses the voltage. In the distributed solution the current falls so fast at first that the same inductor would put an average reverse voltage of about 150 V across the diode during the first 0.1 μs, where the lumped tail never exceeds 77 V. That figure averages a voltage which in this model grows without bound towards the clearing instant, as the inverse square root of the time since clearing (about 450 V averaged over the first 10 ns); in a real diode the junction capacitance and the growing depletion layer limit it. A single exponential fitted to the early tail would not yield the T_M of (4).

Nor does one constant T_M fit the other stages. In steady conduction the distributed profile gives (q_E − q_M)/i = 0.41 μs, and the late tail corresponds to a transit time of 0.57 μs, against 0.73 μs from (4).

Two limits of the lumped model change as well. During a very fast ramp only a thin layer at the edge has time to respond. The density there falls by an amount proportional to at^{3/2}, so the edge clears after a time proportional to a^{−2/3}. The peak current then rises as a^{1/3}, with no ceiling at I_Fτ/T_M. For a very short lifetime, the charge lies within about a diffusion length √(D_aτ) of the edges. Of the charge left when the edge clears, roughly a quarter for a slow ramp and nearly half for a very fast one can still be extracted, where one lump predicts almost none. With a slow ramp that remainder is itself only a small part of the forward charge.

**The model beside a real device**

The geometry, doping and lifetime are plausible for the named class, but the test conditions are deliberately gentle: 50 V and 20 A/μs are far below normal switching conditions for such a diode. Even here the assumption of a fixed width W is rough. The depletion width √(2εV/(qN)), with permittivity ε and doping N, is 5.3 μm at 77 V, or 18% of the region. Putting only the remaining width into (4) would lower τ_rr from 0.42 to 0.33 μs. At 150 V the depletion width is 7.3 μm, and the same estimate gives 0.29 μs. At 1800 V, in normal use, the depletion width is 25 μm, or 85% of the region, and the assumption fails. Charge is then swept out by a moving depletion edge, and neither (4) nor a constant T_M can be relied on. The size of the resulting change in recovery time is not calculated here.

Some other effects can be estimated from the same inputs. The peak field at 77 V is about 0.3 MV/cm, against a rough breakdown field of 2.5 MV/cm. The junction capacitance is 164 pF at that voltage. If it kept this value, it would ring with the inductor at a period of roughly 131 ns and a current scale of 0.6 A, some 14% of I_RM, unless damped. It is in fact larger at lower voltages, which makes the period longer and the ringing current larger. Undamped ringing would also carry the reverse voltage well above 77 V, and could then swing the diode back into forward bias. The edge would be partly refilled, the terminal current would carry the ringing, and (10) would no longer describe it, so the tail law needs a circuit in which this ringing is damped. High-level injection fails near the emptied edge from T1 onward, and the failure spreads inward as the charge drains. In the one-lump tail even the mean carrier density has fallen to the doping about 1.3 μs after T1, or three recovery times. A hole mobility lower by 20% raises τ_rr to 0.48 μs. At 425 K, with the rough scalings τ ∝ T^1.7 and T_M ∝ T^1.2, it rises to 0.68 μs. Recombination in the heavily doped end regions is left out and has not been sized; it would reduce the charge stored in forward conduction.

The full numerical output follows this text.

Numbers as computed

```
Rough inputs: W = 30 um, area = 0.1 cm2
doping = 3.0e+15 cm-3, T = 300 K
mobilities n, p = 950, 120 cm2/Vs
gap = 3.23 eV, sqrt(NcNv) = 2.0e+19 cm-3, eps_r = 9.7
I_F = 5.0 A, ramp = 20 A/us, V_R = 50 V
lifetime tau = 1.000 us
D_n, D_p, D_a = 24.559, 3.102, 5.509 cm2/s
transit time TM = 0.7253 us
1/tau, 1/TM = 1.0000, 1.3788 per us
sum of rates = 2.3788 per us
tau_rr = 0.4204 us = 420.4 ns
n_i = 1.48e-08 cm-3, I_S = 7.11e-25 A
forward junction voltage = 2.986 V, L = 2.649 uH
forward qM = 5.000 uC, qE = 8.626 uC
current zero at 0.2500 us
T1 formula, circuit = 0.4658, 0.4663 us
I_RM formula, circuit = 4.3169, 4.3129 A
qM at T1 = 3.1310 uC
voltage just after current zero, circuit = 2.952 V
tail time constant, circuit = 0.4205 us
largest relative tail deviation = 1.5e-03
peak reverse voltage formula = 77.21 V
peak reverse voltage circuit = 77.16 V
extracted fraction formula, circuit = 0.5796, 0.5796
recombined fraction formula, circuit = 0.4204, 0.4204
tau 0.3, TM 1.5 us: tau_rr circuit 0.2505, formula 0.2500 us
tau 2.0, TM 0.3 us: tau_rr circuit 0.2614, formula 0.2609 us
tau 0.6, TM 0.6 us: tau_rr circuit 0.3005, formula 0.3000 us
floor test, I_S = 0.5 A: circuit -0.2898 A, formula -0.2898 A
open-terminal decay time = 1.0005 us
Distributed: kW = 1.6975, flow share at p side = 0.888
distributed late time, solver = 0.3621 us
distributed late time, mode formula = 0.3618 us
distributed clearing time = 0.5905 us
distributed peak reverse current = 6.810 A
distributed fall to 1/e of peak = 0.1480 us
depletion width at peak voltage = 5.25 um
depletion width at 1800 V = 25.4 um
peak field = 0.294 MV/cm, rough breakdown 2.5 MV/cm
junction capacitance at peak voltage = 164 pF
ringing period = 131 ns, current scale = 0.61 A
mean density: forward 1.04e+17, at T1 6.51e+16 cm-3
mean density falls to doping 1.294 us after T1
forward edge density / sqrt(NcNv) = 9.0e-03
Auger rate at forward density = 0.0076 per us
tau_rr with hole mobility 20% lower = 0.4755 us
at 425 K (rough laws): tau = 1.808, TM = 1.102 us
tau_rr at 425 K = 0.6845 us
```
